# Dyakonov-Shur Instability of Plasma Waves in a Gated Channel, part 2

A two-dimensional electron gas of density \(n\) and velocity \(v\) fills a channel \(0<x<L\), source at \(x=0\), drain at \(x=L\), with a metal gate at distance \(d\). Is its steady flow \(n_0,v_0\) stable? SI units are used. The assumptions are:

- (A1) one parabolic band of mass \(m\), temperature far below the Fermi energy \(E_F=\pi\hbar^2n/m=mv_F^2/2\), no heating;
- (A2) electron-electron free path much shorter than \(L\), no viscosity;
- (A3) one permittivity \(\epsilon\), \(kd\ll1\), no fringing fields;
- (A4) momentum loss to the lattice at rate \(1/\tau\);
- (A5) \(\delta n(0,t)=0\) and \(\delta(nv)(L,t)=0\).

**Lemma 2.** A density wave \(\delta n\,e^{ikx}\), \(k>0\), produces the potential energy per electron
\[
\delta\Phi=\frac{e^2}{2\epsilon k}\left(1-e^{-2kd}\right)\delta n\;\to\;\frac{e^2}{C}\,\delta n\quad(kd\to0),\qquad C=\frac{\epsilon}{d}.
\]

**Lemma 3.**
\[
\partial_tn+\partial_x(nv)=0,\qquad \partial_tv+\partial_x\!\left(\frac{v^2}{2}+s^2\frac{n}{n_0}\right)=-\frac{v}{\tau},\qquad s^2=\frac{e^2n_0}{mC}+\frac{v_F^2}{2}.
\]

The Bernoulli potential is \(E_F+\Phi+mv^2/2\). Put \(n=n_0(1+u)\), \(v=v_0+sw\), \(\beta=v_0/s\). Without friction, to first order,
\[
\partial_tu+v_0\partial_xu+s\,\partial_xw=0,\qquad \partial_tw+v_0\partial_xw+s\,\partial_xu=0. \tag{1}
\]
The combinations \(r_\pm=u\pm w\) travel with velocities \(v_0\pm s\). For \(|v_0|<s\), (A5) means \(r_+=-r_-\) at \(x=0\) and \(r_-=R\,r_+\) at \(x=L\), with \(R=(s+v_0)/(s-v_0)\).

**Theorem.** For \(1/\tau=0\) and \(|v_0|<s\), define
\[
T=\frac{L}{s+v_0}+\frac{L}{s-v_0}=\frac{2Ls}{s^2-v_0^2},\qquad G=-R=-\frac{s+v_0}{s-v_0}.
\]
(b) The modes \(\propto e^{-i\omega t}\) obey \(e^{-i\omega T}=G\), so \(\omega=\omega'_l+i\omega''\) with
\[
\omega'_l=(2l-1)\,\pi\,\frac{s^2-v_0^2}{2Ls},\qquad \omega''=\frac{s^2-v_0^2}{2Ls}\ln\left|\frac{s+v_0}{s-v_0}\right|,\qquad l\in\mathbb Z .
\]
(c) The flow is linearly unstable for \(0<v_0<s\) and stable for \(-s<v_0<0\).

A mode has \(r_+=Ae^{-i\omega(t-x/(s+v_0))}\) and wave numbers \(k_\pm=\omega/(v_0\pm s)\); the transit times are \(t_\pm=L/(s\pm v_0)\). The spectrum was tested by Chebyshev collocation of (1).

**Remark 2.**
\[
g(\beta)\equiv\frac{\omega''L}{s}=(1-\beta^2)\operatorname{artanh}\beta=\beta-\tfrac23\beta^3-\tfrac{2}{15}\beta^5-\dots
\]

**Remark 3 (all modes alike).** In this model \(\omega''\) does not depend on \(l\), because the waves have no dispersion and the reflection factors no frequency dependence. The real parts of \(k_\pm\) grow as \(|2l-1|\), so (A3) fails for high modes and the statement holds for those with \(|k_\pm|d\ll1\).

**Remark 4 (supersonic drift).** The absolute value in \(\omega''\) invites use at \(|v_0|>s\). The algebra of \(e^{-i\omega T}=G\) does carry over: there \(G>0\) and \(T<0\), so \(\omega'T\) is an even multiple of \(\pi\) and \(\omega''=\ln G/T\) is the same formula, negative for \(v_0>s\) and positive for \(v_0<-s\). The collocation test reproduces these roots. They do not describe an evolution. For \(v_0>s\) both waves move toward the drain, and for \(t<L/(v_0+s)\) the values \(r_\pm(L,t)\) equal the initial values at the interior points \(L-(v_0\pm s)t\). The drain current is then fixed by the initial data and cannot also be prescribed, while at the source two waves enter and (A5) supplies one condition. For \(v_0<-s\) the ends exchange roles: \(\delta n(0,t)\) is fixed by the initial data for \(t<L/(|v_0|+s)\). General initial data admit no solution obeying (A5), so the theorem makes no claim for \(|v_0|>s\).

## Where the gain enters

**Proposition 1.** For \(|\beta|<1\) the form \(W=\tfrac12(u^2+w^2)+\beta uw\) is positive definite, and under (A5)
\[
\frac{d}{dt}\int_0^LW\,dx=v_0\,w(0,t)^2 .
\]
For \(E=\tfrac12(u^2+w^2)\),
\[
\frac{d}{dt}\int_0^LE\,dx=\tfrac12v_0\,w(0,t)^2+\tfrac12v_0(1-\beta^2)\,u(L,t)^2 .
\]

*Proof.* \(W=\tfrac12(w+\beta u)^2+\tfrac12(1-\beta^2)u^2\) is positive. With \(j=\beta u+w\) and \(\mu=u+\beta w\), equations (1) read \(\partial_tu=-s\,\partial_xj\), \(\partial_tw=-s\,\partial_x\mu\). Since \(\partial W/\partial u=\mu\) and \(\partial W/\partial w=j\), \(\partial_tW=-s(\mu\,\partial_xj+j\,\partial_x\mu)=-\partial_x(sj\mu)\). At the drain \(j=0\); at the source \(u=0\) gives \(sj\mu=s\beta w^2=v_0w^2\). For \(E\), multiplying the equations (1) by \(u\) and \(w\) and adding gives \(\partial_tE=-\partial_x(v_0E+suw)\). At the source the flux is \(v_0w^2/2\). At the drain \(w=-\beta u\), and the flux is \(\tfrac12v_0(1+\beta^2)u^2-v_0u^2=-\tfrac12v_0(1-\beta^2)u^2\), directed into the channel for \(v_0>0\). ∎

A positive measure of the disturbance thus changes at a rate with the sign of \(v_0\), which confirms the sign in (c) without modes. The energy density of the fluid is \(\tfrac12mn_0s^2[(1+u)(\beta+w)^2+(1+u)^2]\), and its part quadratic in \(u,w\) is \(mn_0s^2W\). Under the linear equations (1) the flux of \(W\) is \(sj\mu\), which is, up to the same factor \(mn_0s^2\), the product of the perturbed current and the perturbed Bernoulli potential. Second-order changes of the mean flow are not included in \(W\). In the balance for \(W\) the whole input is at the source, in that for \(E\) both ends contribute, and in terms of amplitudes the enhancement is at the drain. The place assigned to the gain depends on the quantity followed; \(G\) does not.

For a real mode the two inputs to \(E\) oscillate in time, in general with different phases. Averaged over the phase of \(A\), each square is replaced by half the squared modulus of the complex amplitude, and the averaged inputs have a closed ratio. At the source \(w=r_+\), so \(|w(0)|^2=|A|^2\) up to the common time factor. At the drain \(u=\tfrac12(1+R)r_+=r_+/(1-\beta)\), and \(|r_+(L)|^2=|A|^2e^{-2\omega''t_+}\) with \(2\omega''t_+=2(t_+/T)\ln R=(1-\beta)\ln R\). The ratio of drain to source input is \(\frac{1-\beta^2}{(1-\beta)^2}R^{-(1-\beta)}=R^{\beta}\), and the source share is \(1/(1+R^\beta)\). Both balances were tested on a computed eigenvector.

## Friction and the threshold

Let \(\varepsilon=L/(s\tau)\), \(\xi=x/L\), \(N=n/n_0\), with \(n_0,v_0,s\) now the source values.

**Proposition 2.** The steady state obeys \(N^2/2+\beta^2/N=\tfrac12+\beta^2-\varepsilon\beta\xi\). For a mode of fixed \(l\) and small \(\beta,\varepsilon\),
\[
\omega''=\frac{v_0}{L}-\frac{1}{2\tau}+\frac{s}{L}\,O_3(\beta,\varepsilon),
\]
where \(O_3\) is of third order jointly. To leading order the threshold is \(v_0=L/(2\tau)\).

*Proof.* Continuity gives \(v=v_0/N\). The momentum equation, divided by \(s^2/L\), is \(-\beta^2N'/N^3+N'=-\varepsilon\beta/N\), the prime meaning \(d/d\xi\). Multiplying by \(N\), \((N-\beta^2/N^2)N'=-\varepsilon\beta\), which integrates with \(N(0)=1\) to the stated law. With \(V=\beta/N\), perturbations \(\delta n=n_0u\), \(\delta v=sw\) and \(\lambda=-i\omega L/s\), linearization gives
\[
\lambda u=-(Nw+Vu)',\quad \lambda w=-(Vw+u)'-\varepsilon w,\quad u(0)=0,\quad (Nw+Vu)(1)=0. \tag{2}
\]
Integrating (2) from the source with \(w(0)=1\) makes the drain current an analytic function of \(\lambda,\beta,\varepsilon\) near \(\beta=\varepsilon=0\), where it equals \(\cosh\lambda\) and has simple zeros. Each eigenvalue is therefore analytic in \((\beta,\varepsilon)\), for either sign of these formal parameters, and its first-order terms can be read on the two axes. On \(\varepsilon=0\), Remark 2 gives \(\operatorname{Re}\lambda=\beta+O(\beta^3)\). On \(\beta=0\), \(N=1\) and eliminating \(w\) gives \(u''=\lambda(\lambda+\varepsilon)u\) with \(u(0)=0\), \(u'(1)=0\). Thus \(u=\sin\kappa\xi\), \(\kappa=(2l-1)\pi/2\), and \(\lambda=-\varepsilon/2\pm i\sqrt{\kappa^2-\varepsilon^2/4}\), so \(\operatorname{Re}\lambda=-\varepsilon/2\) when \(\varepsilon<2|\kappa|\). For the second order, reverse the signs of \(\beta\) and \(\varepsilon\) together. Then \(N\) is unchanged, \(V\to-V\), and (2) keeps its form under \(w\to-w\), \(\lambda\to-\lambda\). The coefficients are real, so \(-\lambda^*\) is an eigenvalue too; it has the same imaginary part as \(\lambda\) and so lies on the same branch. Hence \(\operatorname{Re}\lambda\) is odd under the joint reversal and has no terms of even order. ∎

At \(\beta=0.04\), \(\varepsilon=0.06\) the computed remainder is \(-7.67\times10^{-5}\,s/L\), and halving both parameters divides it by \(8.02\), close to the factor \(2^3\) of a third-order term; the test itself demands no more than a remainder beyond first order. The factor \(\tfrac12\) in \(1/(2\tau)\) reflects that friction acts on \(w\) and not on \(u\). The left side of the steady law has its minimum at \(N^3=\beta^2\), where the drift \(v_0/N\) equals the local wave speed \(s\sqrt N\). If the right side falls below this minimum before \(\xi=1\), no smooth subsonic steady state exists and the analysis does not apply.

## Worked example

Take round model parameters \(m=0.05\,m_e\), \(\epsilon=10\,\epsilon_0\), \(d=10\) nm, \(n_0=10^{16}\ \mathrm{m^{-2}}\), \(L=300\) nm, \(v_0=2\times10^5\) m/s. The full set of values is in the numerical output below.

The gate capacitance is \(C=8.854\times10^{-3}\ \mathrm{F/m^2}\), the electrostatic part of the gate swing \(en_0/C=0.181\) V, the Fermi energy \(47.9\) meV and \(v_F=5.804\times10^5\) m/s. Then
\[
s^2=6.365\times10^{11}+1.684\times10^{11}\ \mathrm{m^2/s^2},\qquad s=8.972\times10^5\ \mathrm{m/s},\qquad \beta=\frac{2\times10^5}{8.972\times10^5}=0.2229 .
\]
The transit times add to \(T=0.2734+0.4303=0.7037\) ps. The gain is \(G=-1.2229/0.7771=-1.574\), with \(\ln|G|=0.4535\). Therefore
\[
\omega'_1=\frac{\pi}{T}=4.464\times10^{12}\ \mathrm{rad/s}\quad(0.710\ \mathrm{THz}),\qquad \omega''=\frac{0.4535}{0.7037\ \mathrm{ps}}=6.444\times10^{11}\ \mathrm{s^{-1}},
\]
an e-folding time of \(1.55\) ps, a little over two round trips. The slow-drift estimate \(v_0/L=6.667\times10^{11}\ \mathrm{s^{-1}}\) lies 3.5% above the formula, as expected from the relative term \(\tfrac23\beta^2\). Collocation gives the same \(\omega''\), and the echoes of a weak pulse in the nonlinear equations give \(G=-1.574\) and \(T=0.7037\) ps. The source share of the input to \(E\) is \(1/(1+e^{0.2229\times0.4535})=0.475\), equal to the value found from the eigenvector.

With \(\tau=2\) ps (mobility \(7.0\ \mathrm{m^2/(V\,s)}\)), \(\varepsilon=0.167\) and \(1/(2\tau)=2.5\times10^{11}\ \mathrm{s^{-1}}\). The steady density at the drain falls to \(0.960\,n_0\). The eigenproblem (2), checked by direct integration from the source, gives for the fundamental \(\omega''=3.83\times10^{11}\ \mathrm{s^{-1}}\) at \(0.703\) THz. The leading-order value \(6.667\times10^{11}-2.5\times10^{11}=4.17\times10^{11}\ \mathrm{s^{-1}}\) is 9% above it. Subtracting \(1/(2\tau)\) from the full frictionless formula gives \(3.94\times10^{11}\ \mathrm{s^{-1}}\), 3% above it. This last expression is correct on both axes \(\beta=0\) and \(\varepsilon=0\), so its error consists of terms containing both parameters. The threshold of the fundamental from (2) is \(7.58\times10^4\) m/s, 1% above \(L/(2\tau)=7.5\times10^4\) m/s. With friction the increment depends weakly on \(l\), and the fundamental is not the first mode to grow: within (2) the thresholds of the next modes lie about 0.1% lower here, and the gap widens with \(\varepsilon\).

The four-figure values serve to compare methods within the model. For the upstream wave of the fundamental, \(\omega'_1d/(s-v_0)=0.064\), and Lemma 2 gives the kernel factor \((1-e^{-2kd})/(2kd)=0.939\): the gate term of \(s^2\) is about 6% smaller for that wave than the local relation assumes. Using this kernel for both waves lowers the frequency by 2 to 3%, to about \(0.69\) THz, and the increment by about 1%, so even the second figure of the frequency is not secure. For these parameters (A1) and (A2) are hard to satisfy together. The rough estimate \(v_F\hbar E_F/(k_BT)^2\) for the electron-electron free path gives about 400 nm at 77 K, longer than the channel, and about 30 nm at 300 K, where \(k_BT\) is already half of \(E_F\). A mobility of \(7\ \mathrm{m^2/(V\,s)}\) is a low-temperature value for III-V channels of this mass; a room-temperature value near \(1\ \mathrm{m^2/(V\,s)}\) means \(\tau\approx0.3\) ps and \(L/(2\tau)\approx5\times10^5\) m/s, well above the drift assumed here. The constant \(\tau\) is an assumption too: the front of the drifting Fermi disc lies \(2mv_Fv_0=66\) meV above its back, more than the optical-phonon energy of a material such as GaAs (about 36 meV), so phonon emission can add friction. The work done against friction, roughly \(mv_0L/\tau\approx9\) meV per electron and transit, heats the gas. The example therefore illustrates the formulas and does not predict that a real device with these values would oscillate. Viscosity, heating, contact impedance, radiation loss and nonlinear saturation are outside the model.

## Calculated quantities

```
mass m/m_e: 0.05
relative permittivity: 10
gate distance d: 10 nm
density n0: 1e+16 m^-2
length L: 300 nm
drift v0: 200000 m/s
tau: 2 ps
mobility e tau/m: 7.03528 m^2/(V s)
current per width e n0 v0: 320.435 A/m
C: 0.00885419 F/m^2
gate swing e n0/C: 0.180951 V
Fermi energy: 47.8776 meV
vF: 580373 m/s
e^2 n0/(m C): 6.36521e+11 m^2/s^2
vF^2/2: 1.68416e+11 m^2/s^2
s: 897183 m/s
s/L: 2.99061e+12 1/s
beta: 0.22292
eps = L/(s tau): 0.16719
downstream time L/(s+v0): 0.273427 ps
upstream time L/(s-v0): 0.430303 ps
round trip T: 0.70373 ps
gain G: -1.57374
ln|G|: 0.453453
omega' fundamental: 4.4642e+12 rad/s
f fundamental: 0.710499 THz
growth, formula: 6.44356e+11 1/s
growth, collocation: 6.44356e+11 1/s
e-folding time: 1.55194 ps
v0/L: 6.66667e+11 1/s
nonlinear run: G: -1.57374
nonlinear run: T: 0.70373 ps
nonlinear run: growth: 6.44355e+11 1/s
Re k d, upstream wave: 0.0640319
kernel factor (1-exp(-2kd))/(2kd): 0.938616
source share of gain of E: 0.474751
largest eigenvalue error, 7 betas: 1.36583e-13 s/L
cubic coefficient at beta=0.02: -0.66672
beta of largest growth: 0.647918
largest growth: 0.447743 s/L
1/(2 tau): 2.5e+11 1/s
steady n(L)/n0 with friction: 0.959845
growth with friction, eigenproblem: 3.83133e+11 1/s
v0/L - 1/(2 tau): 4.16667e+11 1/s
formula growth - 1/(2 tau): 3.94356e+11 1/s
f with friction: 0.702694 THz
threshold v0, eigenproblem: 75751.5 m/s
threshold L/(2 tau): 75000 m/s
remainder at beta=0.04, eps=0.06: -7.66971e-05 s/L
remainder ratio on halving both: 8.02385
```
